Singlet–Triplet Splitting of the Half-Filled Hubbard Dimer

**The problem**

Two equivalent sites, labelled 1 and 2, have one orbital each and share two electrons. An electron can hop between the sites, and two electrons on the same site repel each other. The Hamiltonian is

H = −t T + U (n₁↑n₁↓ + n₂↑n₂↓),

T = Σ_σ (c†₁σ c₂σ + c†₂σ c₁σ).

Here t > 0 is the hopping amplitude, U ≥ 0 is the on-site repulsion, σ is ↑ or ↓, and n_iσ = c†_iσ c_iσ. The site energies are equal, which is the meaning of "unbiased", and are set to zero. The algebra is in atomic units. Numerical energies are in eV and lengths in angstrom.

Let J be the energy of the lowest triplet minus the energy of the lowest singlet.

(a) List the two-electron states and find the triplet energies.

(b) Find the singlet energies, and from them J for any U and t.

(c) Find J at U = 0 and for U much larger than t. How large is the error of the leading strong-repulsion term?

(d) Explain that leading term by virtual hopping, and write it as a coupling between two spins.

(e) Evaluate J for t = 0.70 eV and U = 4.00 eV, rough values for a vanadium pair in insulating VO₂. Which neglected effects matter most?

**Hints**

1. H conserves total spin, so singlets and triplets can be treated separately. Ask first what the Pauli principle does to two parallel spins that try to hop.

2. Fix an order for the creation operators and keep it. A singlet with one electron per site can reach a doubly occupied state by more than one route, and the relative sign decides whether the routes add or cancel.

3. For part (c), the quadratic equation obeyed by J is more useful than its square-root solution.

4. For part (d), eliminate the amplitudes of the doubly occupied states from the eigenvalue equation before making any approximation.

**Solution**

**(a) States and triplet energies**

Four spin orbitals hold two electrons, which gives 4·3/2 = 6 states. Two of them have parallel spins: c†₁↑c†₂↑|0⟩ and c†₁↓c†₂↓|0⟩. The other four are

A = c†₁↑c†₂↓|0⟩,  B = c†₁↓c†₂↑|0⟩,

D₁ = c†₁↑c†₁↓|0⟩,  D₂ = c†₂↑c†₂↓|0⟩.

To sort them by spin, apply the raising operator S⁺ = Σ_i c†_i↑c_i↓. A term c†_a c_b acts on a string of creation operators by replacing c†_b with c†_a in the same position, because [c†_a c_b, c†_x] = δ_bx c†_a and c_b|0⟩ = 0. Hence

S⁺A = c†₁↑c†₂↑|0⟩,  S⁺B = c†₁↑c†₂↑|0⟩,  S⁺D₁ = S⁺D₂ = 0.

The last two vanish because they contain the same creation operator twice. A state with S_z = 0 that is annihilated by S⁺ is a singlet. The singlets are therefore A − B, D₁ and D₂, while A + B joins the two parallel-spin states to form the triplet.

The replacement rule also gives the hopping. In A, the up electron can move to site 2, giving D₂, or the down electron can move to site 1, giving D₁. In B the same moves produce the operators in reversed order, and restoring the order costs a minus sign:

T A = D₁ + D₂,

T B = c†₂↓c†₂↑|0⟩ + c†₁↓c†₁↑|0⟩ = −(D₁ + D₂).

Thus T(A + B) = 0: the routes cancel. For parallel spins, each hop would put two identical electrons in one orbital, so it gives zero as well. No triplet state has a doubly occupied site, so U does not act either. All three triplet states have

E_T = 0.

**(b) Singlet energies and the splitting**

Take the normalized singlets

|cov⟩ = (A − B)/√2,  |ion±⟩ = (D₁ ± D₂)/√2.

The covalent state has one electron on each site; the ionic states have both electrons on one site. From part (a),

T|cov⟩ = [(D₁ + D₂) + (D₁ + D₂)]/√2 = 2|ion+⟩.

One factor of 2 is left because two routes lead to each ionic configuration and they add. For the reverse process,

T D₁ = c†₂↑c†₁↓|0⟩ + c†₁↑c†₂↓|0⟩ = −B + A,

T D₂ = c†₁↑c†₂↓|0⟩ + c†₂↑c†₁↓|0⟩ = A − B.

It follows that T|ion+⟩ = 2(A − B)/√2 = 2|cov⟩ and T|ion−⟩ = 0. Including −t and the repulsion,

H|cov⟩ = −2t|ion+⟩,

H|ion+⟩ = −2t|cov⟩ + U|ion+⟩,

H|ion−⟩ = U|ion−⟩.

The odd ionic state decouples at energy U. For a|cov⟩ + b|ion+⟩ the eigenvalue equations are

E a = −2t b,

E b = −2t a + U b.

Multiply the second equation by E and replace E a by −2t b. This gives E²b = 4t²b + U E b. Since b = 0 would force a = 0 through the second equation, b can be divided out:

E² − U E − 4t² = 0,

E = [U ± √(U² + 16t²)]/2.

The product of the roots is −4t², so one root is negative. It lies below the triplet and below |ion−⟩, and is the ground-state energy E_S. Therefore

J = E_T − E_S = [√(U² + 16t²) − U]/2.

This is exact for the stated model. The 16 belongs to the convention that t is the full hopping amplitude.

The same equations tell how covalent the ground state is. With E = −J, the first one gives b/a = J/(2t), so the ionic weight is

w = b²/(a² + b²) = J²/(J² + 4t²).

Putting E = −J in the quadratic gives

J² + U J = 4t².

Hence w = J²/(2J² + U J) = J/(2J + U). Because 2J + U = √(U² + 16t²),

w = ½[1 − U/√(U² + 16t²)].

**(c) Weak and strong repulsion**

At U = 0, J = 2t. The orbital picture agrees: one electron has a bonding level at −t and an antibonding level at +t. The singlet places both electrons in the bonding level, with energy −2t; the triplet must use both levels, with energy zero. The ionic weight is then one half.

For strong repulsion, multiply and divide J by √(U² + 16t²) + U:

J = ½·16t²/[√(U² + 16t²) + U] = 8t²/[U + √(U² + 16t²)].

When U is much larger than t the bracket tends to 2U, so

J → 4t²/U.

This form also avoids subtracting two nearly equal numbers. To find the error, write J₀ = 4t²/U and divide J(U + J) = 4t² by U:

J (1 + J/U) = J₀,

(J₀ − J)/J = J/U.

The excess of the leading term, relative to the true splitting of the model, equals J/U at every U > 0. The leading term is thus always too large. Solving for J and expanding once more,

J = J₀/(1 + J/U) ≈ J₀(1 − J₀/U) = 4t²/U − 16t⁴/U³.

These two approximations enclose the answer. Since 1/(1 + x) > 1 − x for x > 0, and since J < J₀,

4t²/U − 16t⁴/U³ < J < 4t²/U.

The excess also shows when the limit may be used. Setting J = εU in the quadratic gives ε² + ε = 4t²/U², or

U/t = 2/√[ε(1 + ε)].

An excess of 10 percent requires U/t ≈ 6.0, and 1 percent requires U/t ≈ 20. Diagonalization of the two-electron Hamiltonian at U/t = 5, 10 and 20 gives excesses of 14.0, 3.9 and 0.99 percent. At U/t = 2 the excess is 62 percent, and the leading term is of little use.

**(d) Virtual hopping and spin coupling**

Split an eigenstate into a part χ with one electron per site and a part η with a doubly occupied site. A hop always leads from one part to the other, so

E χ = −t T η,

E η = U η − t T χ.

The second equation gives η = −t T χ/(E − U). Inserting this in the first,

E χ = t² T² χ/(E − U).

For low-lying states with |E| much smaller than U, the denominator is close to −U, and the effective Hamiltonian in the covalent space is

H_eff = −(t²/U) T².

From part (b), T²|cov⟩ = 4|cov⟩; for the triplets T gives zero. The singlet is lowered by 4t²/U and the triplets stay in place. The spins are coupled because antiparallel electrons in a singlet can make a brief excursion to a doubly occupied site, while electrons in a triplet cannot. No magnetic force between the spins is involved.

For two spins one half, S² = S₁² + S₂² + 2S₁·S₂ = 3/2 + 2S₁·S₂. With S² = 0 for the singlet and 2 for the triplet, S₁·S₂ is −3/4 and +1/4. The operator that gives −4t²/U and 0 is therefore

H_eff = (4t²/U)(S₁·S₂ − 1/4).

If E = −J is kept in the denominator, the singlet equation becomes J = 4t²/(U + J), which is the exact quadratic again. The leading term is too large because it measures the excitation energy as U, although the singlet already lies J below the covalent level.

**(e) A vanadium pair**

With t = 0.70 eV and U = 4.00 eV, 16t² = 7.84 eV² and

√(16.00 + 7.84) eV = 4.8826 eV,

J = (4.8826 − 4.0000)/2 eV = 0.441 eV, or 0.0162 hartree.

Diagonalization gives the same value. The strong-repulsion estimate is

4t²/U = 1.96/4.00 eV = 0.490 eV, or 0.0180 hartree.

It exceeds J by 11 percent of J, in agreement with J/U = 0.441/4.00. Including the next term gives 0.430 eV, now too low. The ionic weight is 0.441/4.883 = 9.0 percent, so the ground state is mainly, but not purely, covalent.

At 300 K the thermal energy is 0.0259 eV, about one seventeenth of J. The three triplet states together have a population near 3 exp(−J/k_BT), or 1.2 × 10⁻⁷. At this temperature the isolated pair is almost entirely in its singlet.

The inputs are less certain than the arithmetic. With U fixed, t = 0.60 eV gives J = 0.33 eV and t = 0.80 eV gives 0.56 eV. This spread is larger than the error of the strong-repulsion formula. Two further effects were sized by diagonalization, each taken alone:

- Hopping between pairs. In an open chain with t inside each pair and 0.25 eV between pairs, the spin gap falls from 0.441 eV for one pair to 0.425, 0.418 and 0.414 eV for two, three and four pairs. The last value is 6 percent below J. It is not yet converged in length: five pairs give 0.412 eV, and closed rings of four and five pairs give 0.408 eV, about 8 percent below J. The infinite chain was not calculated.

- A second orbital. Each site is given another orbital 0.50 eV higher, which does not hop, with Hund exchange of 0.70 eV. The repulsion is U within either orbital and U − 2 × 0.70 eV between the two orbitals of one site, and the exchange also transfers electron pairs between these orbitals with amplitude 0.70 eV. The gap becomes 0.450 eV. The lowest triplet with one electron in the upper orbital lies 0.72 eV above the ground state, so it does not become the lowest triplet for these values. This depends on the assumed offset. With U − 3 × 0.70 eV = 1.90 eV for parallel spins on one site, that triplet lies at the offset plus ½[1.90 − √(1.90² + 4t²)] eV, which is the offset minus 0.23 eV. For an offset below about 0.23 eV it becomes the lowest triplet and the splitting falls below the one-orbital value. Hopping in the upper orbital lowers it further. Vanadium has two such upper orbitals, and only one is kept here.

In the real material, the low-temperature insulating phase contains vanadium pairs with alternating short and long spacings, which is why a dimer is a reasonable first model. The values of t and U are rough and depend on how the other electrons are eliminated. The splitting J is the cost of changing the spin state, not of creating mobile charge, so it must not be read as the electrical gap or converted into a switching voltage. The isolated pair does not give that gap either. One electron has energy −t and three have U − t, so moving an electron to a distant pair costs U − 2t + 2J = 3.48 eV, several times the gap of roughly 0.6 eV measured in insulating VO₂. A switching device that passes through the transition breaks the assumption of a fixed, isolated pair. On heating through the transition, at roughly 340 K, the pairing is lost and the electrons become itinerant; J then no longer describes the material. Within the insulating phase, a lattice change that altered t by 0.1 eV would move J by about 0.11 to 0.12 eV. Lattice motion and spin–orbit coupling are not included.

**Variation 1: repulsion and exchange between the sites**

Add the intersite repulsion V n₁n₂, with n_i = n_i↑ + n_i↓, and a direct exchange K > 0:

H_K = K Σ_σσ′ c†₁σc†₂σ′c₁σ′c₂σ + K(c†₁↑c†₁↓c₂↓c₂↑ + h.c.).

What is J now?

V raises every covalent state by V and leaves the ionic states alone. For the exchange, moving the annihilation operators through the string gives H_K A = −K B and H_K B = −K A. Hence A + B is shifted by −K and A − B by +K. The parallel-spin states are also shifted by −K, as spin symmetry requires. The pair-transfer term exchanges D₁ and D₂, so |ion+⟩ is shifted by +K. The energies before hopping are

triplet: V − K,  |cov⟩: V + K,  |ion+⟩: U + K.

Measured from V + K, the singlet problem is the old one with U replaced by U − V, and the triplet sits at −2K. Therefore

J = ½{√[(U − V)² + 16t²] − (U − V)} − 2K.

The pair-transfer term also moves |ion−⟩ to U − K. The formula holds as long as this state stays above the lower mixed singlet, which 2K < U − V ensures.

Intersite repulsion strengthens the singlet because it lowers the cost of the virtual excursion. Direct exchange favours the triplet. For U > V, the triplet becomes the ground state if 2K exceeds the first term of J. For U < V it cannot, because |ion−⟩ at U − K then lies below the triplet at V − K.

For the vanadium values, V = 0.50 eV with K = 0 raises J to 0.491 eV. Taking K = 0.02 eV with V = 0 lowers it to 0.401 eV. If the chosen U is already an effective value reduced by V, the first correction must not be applied again.

**Variation 2: a biased pair**

An electric field along the pair makes the site energies differ by Δ, adding (Δ/2)(n₁ − n₂). How does J respond?

States with one electron per site are unaffected, so the triplets remain at zero. The new term gives +Δ on D₁ and −Δ on D₂, and thus couples |ion+⟩ to |ion−⟩ with strength Δ. With amplitudes a, b and d for |cov⟩, |ion+⟩ and |ion−⟩,

E a = −2t b,

(E − U) b = −2t a + Δ d,

(E − U) d = Δ b.

Multiply the second equation by E(E − U), then use the other two to eliminate a and d:

E (E − U)² = 4t²(E − U) + E Δ².

With E = −J and an overall change of sign,

J[(U + J)² − Δ²] = 4t²(U + J).

Written out as a cubic in J, its coefficients change sign once, so there is one positive solution. For small Δ, divide by U + J:

J(U + J) − 4t² = J Δ²/(U + J).

Let J_u be the unbiased splitting and J = J_u + δ. The left side is (U + 2J_u)δ to first order, which gives

δ ≈ J_u Δ²/[(U + J_u)(U + 2J_u)].

For small fields the shift is quadratic. A linear term is ruled out by symmetry, since exchanging the two sites reverses Δ but cannot change J.

For a spacing of 2.60 angstrom, a field of 1 MV/cm gives Δ = 0.026 eV if the full field acts on the pair. Then δ = 1.4 × 10⁻⁵ eV, which is negligible beside J. The bias itself therefore hardly changes the splitting of a fixed pair. This does not show that the insulating phase survives the field: VO₂ films can switch to the metallic state at fields of this size or lower, and J then no longer describes the material.

The small-Δ formula fails when Δ approaches U. At Δ = U one ionic state is degenerate with the covalent one, and the cubic reduces to J²(2U + J) = 4t²(U + J). For J much smaller than U this gives J ≈ √2 t = 0.99 eV; diagonalization gives 1.05 eV. To leading order in t/U the splitting is now linear in t, and 4t²/U no longer applies. Reaching this point would take about 154 MV/cm across the pair, far beyond what the solid could withstand, so it is a limit of the model and not an operating condition. The remaining values are in the numerical output below.

Values computed for the example and the checks

```
ROUGH MODEL INPUTS: vanadium pair in insulating VO2
hopping t = 0.70 eV
on-site repulsion U = 4.00 eV
pair spacing = 2.60 angstrom
U/t = 5.714 (no unit)
MAIN RESULTS
sqrt(U^2+16t^2) = 4.88262 eV
lowest singlet energy = -0.44131 eV
triplet energy = 0.00000 eV
splitting J by diagonalization = 0.44131 eV
splitting J by formula = 0.44131 eV
splitting J = 0.016218 hartree
strong-repulsion value 4t^2/U = 0.49000 eV
strong-repulsion value = 0.018007 hartree
excess of 4t^2/U over J = 11.03 percent
J/U = 11.03 percent
with next term = 0.42997 eV
ionic weight = 9.04 percent
APPROACH TO STRONG REPULSION (no units except percent)
U/t=2: J/t=1.23607, 4t/U=2.00000, excess=61.80 percent
U/t=5: J/t=0.70156, 4t/U=0.80000, excess=14.03 percent
U/t=10: J/t=0.38516, 4t/U=0.40000, excess=3.85 percent
U/t=20: J/t=0.19804, 4t/U=0.20000, excess=0.99 percent
U/t=40: J/t=0.09975, 4t/U=0.10000, excess=0.25 percent
NEGLECTED EFFECTS, EACH TAKEN ALONE
J at t=0.6 eV: 0.3324 eV
J at t=0.8 eV: 0.5612 eV
intersite repulsion V=0.50 eV: J=0.4911 eV
direct exchange K=0.02 eV: J=0.4013 eV
hopping between pairs = 0.25 eV
spin gap, open chain of 1 pair(s) = 0.4413 eV
spin gap, open chain of 2 pair(s) = 0.4248 eV
spin gap, open chain of 3 pair(s) = 0.4178 eV
spin gap, open chain of 4 pair(s) = 0.4143 eV
second-orbital energy = 0.50 eV
Hund exchange = 0.70 eV
two-orbital singlet-triplet gap = 0.4496 eV
mixed-orbital triplet above ground = 0.7195 eV
electric field = 1.00 MV/cm
site offset in this field = 0.0260 eV
change of J in this field = 1.38e-05 eV
field for site offset U = 153.8 MV/cm
J at site offset U = 1.0456 eV
temperature = 300 K
thermal energy = 0.02585 eV
triplet population = 1.16e-07 (no unit)
```
